# Ring Pi Orbitals of Staggered Ferrocene and the Unmatched e2u Pair

## 1. Definitions and conventions

Ferrocene is treated as two planar, regular, parallel C$_5$H$_5$ rings with an iron atom midway between them. Iron is at the origin and the fivefold axis is $z$. The upper carbons are at azimuths $2\pi j/5$, with $j=0,\dots,4$, and lower carbon $j$ is the inversion image of upper carbon $j$. Its azimuth is therefore $2\pi j/5+\pi$. This is the staggered arrangement, with point group $D_{5d}$.

Each carbon supplies one p orbital normal to its ring, called $p_j$ above and $q_j$ below. The positive lobe is on the iron side of the ring. An operation of $D_{5d}$ leaves iron in place and either preserves the two rings or exchanges them, so an iron-side lobe goes to an iron-side lobe. With this convention the ten orbitals are permuted without any change of sign.

An operation $R$ acts on functions by $(Rf)(\mathbf r)=f(R^{-1}\mathbf r)$. It preserves overlaps: $\langle Rf|Rg\rangle=\langle f|g\rangle$. The labels g and u mean even and odd under inversion $i$. Lower-case symbols such as e$_{2u}$ name orbitals, upper-case ones such as $E_{2u}$ name symmetry species. An iron orbital is a "partner" of a ring orbital if both belong to the same species. This permits a coupling but does not fix its size.

## 2. The simple case: one ring

With one ring and an iron atom on its axis, the rotation $C_5$ already decides most of the matter. Define

$$\phi_k=\frac1{\sqrt5}\sum_{j=0}^{4}e^{2\pi i kj/5}\,p_j,\qquad k=0,\pm1,\pm2 .$$

The prefactor normalizes the coefficients; overlap between carbons is included in the numerical work below. Since $C_5p_j=p_{j+1}$, relabelling the sum gives

$$C_5\phi_k=\frac1{\sqrt5}\sum_j e^{2\pi ik(j-1)/5}p_j=e^{-2\pi ik/5}\phi_k .$$

An iron orbital $f_{lm}$ depends on azimuth as $e^{im\varphi}$, and $C_5$ replaces $\varphi$ by $\varphi-2\pi/5$. Hence $C_5f_{lm}=e^{-2\pi im/5}f_{lm}$. Because the rotation preserves overlaps,

$$\langle\phi_k|f_{lm}\rangle=\langle C_5\phi_k|C_5f_{lm}\rangle=e^{2\pi i(k-m)/5}\langle\phi_k|f_{lm}\rangle .$$

The overlap must vanish unless the phase factor is 1, that is, unless

$$m\equiv k\pmod 5. \tag{1}$$

For s, p and d orbitals, $|m|\le2$, so (1) becomes $m=k$. The values $k=0,\pm1,\pm2$ all occur among the d orbitals. A single ring therefore has no pi orbital without a permitted partner. The unmatched pair must come from the second ring.

The ring energies can be ordered with a nearest-neighbour model, $Hp_j=\alpha p_j+\beta(p_{j+1}+p_{j-1})$, where $\beta<0$. Acting on $\phi_k$, the two neighbour terms produce the factors $e^{-2\pi ik/5}$ and $e^{2\pi ik/5}$, so

$$E_k=\alpha+2\beta\cos(2\pi k/5).$$

The energies are $\alpha+2\beta$, $\alpha+0.62\beta$ and $\alpha-1.62\beta$ for $|k|=0,1,2$. The $|k|=2$ pair is highest in this model. If each ring is counted as C$_5$H$_5^-$, its six pi electrons fill $k=0,\pm1$ and leave $k=\pm2$ empty.

## 3. Two rings: the reduction

The group $D_{5d}$ has 20 operations: the ten rotations of $D_5$, and each of them multiplied by $i$. The rotations have these characters:

| | $E$ | $2C_5$ | $2C_5^2$ | $5C_2'$ |
|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | 1 | $-1$ |
| $E_1$ | 2 | 0.618 | $-1.618$ | 0 |
| $E_2$ | 2 | $-1.618$ | 0.618 | 0 |

Here $0.618=2\cos72^\circ$ and $-1.618=2\cos144^\circ$. Multiplying an operation by $i$ leaves its character unchanged in a g species and reverses its sign in a u species. The four remaining classes, in the same order, are $i$, $2S_{10}^3$, $2S_{10}$ and $5\sigma_d$. In particular $\sigma_d=iC_2'$, so $\chi(\sigma_d)$ is $+1$ for $A_{1g}$ and $A_{2u}$, $-1$ for $A_{2g}$ and $A_{1u}$, and 0 for all E species.

The character of a permutation is the number of orbitals left in place.

- The identity leaves ten.
- Rotations by $C_5$ and $C_5^2$ move every carbon.
- $C_2'$, $i$ and the $S_{10}$ operations exchange the rings, so they also leave none.
- Each $\sigma_d$ plane contains one upper and one lower carbon. For example, the $xz$ plane contains both carbons with $j=0$. It leaves two.

Therefore

$$\chi_\pi=(10,0,0,0,0,0,0,2).$$

The number of times a species $\Gamma$ occurs is the class-weighted product of characters divided by the group order:

$$n_\Gamma=\frac{10\,\chi_\Gamma(E)+5\cdot2\,\chi_\Gamma(\sigma_d)}{20}
=\frac{\dim\Gamma+\chi_\Gamma(\sigma_d)}2 .$$

For $A_{1g}$ and $A_{2u}$ this is $(1+1)/2=1$; for $A_{2g}$ and $A_{1u}$ it is $(1-1)/2=0$; for each E species it is $(2+0)/2=1$. Thus

$$\Gamma_\pi=A_{1g}+A_{2u}+E_{1g}+E_{1u}+E_{2g}+E_{2u}. \tag{2}$$

The dimensions add to $1+1+2+2+2+2=10$, as they must.

### The orbitals themselves

Let $\chi_k$, with a numerical subscript, be the lower-ring sum with the same coefficients as $\phi_k$:

$$\chi_k=\frac1{\sqrt5}\sum_je^{2\pi ikj/5}q_j=i\phi_k,\qquad
\psi_k^\pm=\frac{\phi_k\pm\chi_k}{\sqrt2}.$$

In $i\phi_k$ the symbol $i$ is the inversion operation. Inversion exchanges $\phi_k$ and $\chi_k$, so $\psi_k^+$ is g and $\psi_k^-$ is u. The pair $\pm k$ has $C_5$ character $2\cos(2\pi k/5)$, which identifies $E_1$ for $|k|=1$ and $E_2$ for $|k|=2$. For $k=0$, all coefficients within a ring are equal. A $\sigma_d$ reflection keeps each ring in place and leaves both $\psi_0^\pm$ unchanged, so they are a$_{1g}$ and a$_{2u}$. This recovers (2) by construction. The e$_{2u}$ pair is

$$\psi_{\pm2}^-=\frac{\phi_{\pm2}-\chi_{\pm2}}{\sqrt2}.$$

### Limit: distant rings

When the rings are far apart and iron is absent, g and u combinations with the same $|k|$ have equal energy, and their sums and differences are one-ring orbitals. At finite distance they split. To find the order, write the lower coefficient in terms of the actual azimuth $\theta=2\pi j/5+\pi$:

$$e^{2\pi ikj/5}=e^{ik(\theta-\pi)}=(-1)^ke^{ik\theta}.$$

The lobes in the gap are in phase when $\pm(-1)^k=+1$. These combinations are a$_{1g}$, e$_{1u}$ and e$_{2g}$. Direct ring–ring bonding should place them below a$_{2u}$, e$_{1g}$ and e$_{2u}$, respectively. The levels in section 6 have this order.

## 4. Iron orbitals and the missing partner

For an iron shell $l$, inversion gives $(-1)^l$. The $m=0$ function is unchanged by any reflection plane containing $z$. It is therefore $A_{1g}$ for even $l$ and $A_{2u}$ for odd $l$.

The functions $\pm m$ have $C_5$ character $2\cos(2\pi m/5)$, while $C_2'$ exchanges them, up to phases, and has trace zero. They form $E_1$ for $|m|=1$ and $E_2$ for $|m|=2$. For $|m|=3$, the equality $\cos216^\circ=\cos144^\circ$ again gives $E_2$, and the same holds for the $C_5^2$ character. With the parity $(-1)^l$ attached, the shells are

$$\begin{aligned}
\text{s}&:A_{1g},\\
\text{p}&:A_{2u}+E_{1u},\\
\text{d}&:A_{1g}+E_{1g}+E_{2g},\\
\text{f}&:A_{2u}+E_{1u}+2E_{2u}.
\end{aligned}$$

Comparison with (2) gives:

| Ring species | Iron partner |
|---|---|
| $A_{1g}$ | s, d$_{z^2}$ |
| $A_{2u}$ | p$_z$ |
| $E_{1g}$ | d$_{xz}$, d$_{yz}$ |
| $E_{1u}$ | p$_x$, p$_y$ |
| $E_{2g}$ | d$_{xy}$, d$_{x^2-y^2}$ |
| $E_{2u}$ | none among s, p, d |

The last row has a short explanation. By (1), a ring orbital with $k=\pm2$ needs $m\equiv\pm2$ modulo 5. For $l\le2$, this occurs in the d shell alone. The d shell is even under inversion, so it can serve e$_{2g}$ but not e$_{2u}$.

### Why the coupling vanishes

Let $H$ be a one-electron Hamiltonian that commutes with every operation of $D_{5d}$, and let $d$ be any iron d orbital. Inversion gives

$$\langle\psi_2^-|H|d\rangle=\langle i\psi_2^-|H|id\rangle=(-1)(+1)\langle\psi_2^-|H|d\rangle=0 .$$

The first equality uses $iH=Hi$. The s orbitals vanish for the same reason. The p orbitals are odd, so inversion does not exclude them. Rotation does:

$$\langle\psi_2^-|H|p_m\rangle=e^{2\pi i(2-m)/5}\langle\psi_2^-|H|p_m\rangle,\qquad m=0,\pm1.$$

None of these phase factors equals 1, so the element is zero. Replacing $H$ by the unit operator proves the same result for overlap. The conjugate argument covers $\psi_{-2}^-$. No radial function entered, so the result applies to every iron s, p or d shell, core or valence.

There is also no indirect route. Ring sigma orbitals of species $E_{2u}$ may mix with the pi pair, but they have the same two symmetry labels, $k=\pm2$ and odd parity. The argument then excludes their coupling to iron s, p and d as well. A mean-field Hamiltonian meets the condition if the one-particle density matrix from which it is built has the full symmetry. With Hartree–Fock exchange, a symmetric electron density alone is not enough.

### Limit: a larger iron basis

The first odd shell with $|m|\ge2$ is f. It contains $E_{2u}$ twice, once from $m=\pm2$ and once from $m=\pm3$. If f functions were included, the last row of the table would therefore gain a partner.

## 5. Twisting and tilting the rings

Rotate the lower ring by a further angle $\tau$. It is now the upper ring reflected in the plane $z=0$ and then rotated by $\delta=\pi+\tau$. The reflection $\sigma_h$ leaves the d orbital with $m=2$, called $d_2$, unchanged. The inverse rotation multiplies it by $e^{2i\delta}$. If $a=\langle\phi_2|d_2\rangle$, then

$$\langle\chi_2|d_2\rangle=\langle\phi_2|\sigma_hR(\delta)^{-1}d_2\rangle=e^{2i\delta}a .$$

Consider the two combinations

$$\xi=\frac{\phi_2-e^{2i\delta}\chi_2}{\sqrt2},\qquad
\eta=\frac{\phi_2+e^{2i\delta}\chi_2}{\sqrt2}.$$

The coefficient of $\chi_2$ is conjugated in the overlap, so

$$\langle\xi|d_2\rangle=\frac{a-e^{-2i\delta}e^{2i\delta}a}{\sqrt2}=0,\qquad
\langle\eta|d_2\rangle=\sqrt2\,a .$$

At every twist, $\xi$ and its counterpart with $k=-2$ have no overlap with iron s, p or d. At $\tau=0$, $e^{2i\delta}=1$ and $\xi$ is the e$_{2u}$ orbital.

At a general twist there is neither an inversion centre nor a horizontal mirror. The argument then protects the overlap, but it does not prove that the same combination has a zero Hamiltonian element. At $\tau=36^\circ$ the rings are eclipsed, the group is $D_{5h}$, and the mirror restores full protection. The combination odd under $\sigma_h$ cannot couple to $d_{\pm2}$, which is even. It is then called e$_2''$.

A tilted ring removes the fivefold axis and the inversion centre. The proof fails, and small overlaps may appear.

## 6. A molecule with numbers

The example uses rough typical distances: 1.65 Å from iron to each ring centre, 1.43 Å for C–C and 1.08 Å for C–H. The ring radius and Fe–C distance follow as

$$\rho=\frac{1.43}{2\sin36^\circ}=1.216\ \text{Å},\qquad
\sqrt{1.216^2+1.65^2}=2.05\ \text{Å}.$$

Overlap integrals were evaluated in the minimal STO-3G basis, with ring orbitals normalized including carbon–carbon overlap. For a degenerate pair, the number is the largest overlap obtainable within the pair and the iron shell.

| Ring orbital | 4s | 4p | 3d |
|---|---|---|---|
| a$_{1g}$ | 0.452 | 0 | 0.021 |
| a$_{2u}$ | 0 | 0.336 | 0 |
| e$_{1g}$ | 0 | 0 | 0.066 |
| e$_{1u}$ | 0 | 0.449 | 0 |
| e$_{2g}$ | 0 | 0 | 0.039 |
| e$_{2u}$ | 0 | 0 | 0 |

The pattern is that of section 4. The zeros are exact, but the nonzero sizes depend on the basis, and those for 3d do so strongly. With atomic natural orbitals for iron 3d and carbon 2p, the e$_{1g}$ and e$_{2g}$ overlaps become 0.18 and 0.14, roughly three times larger, while a$_{1g}$ reverses sign and has size 0.014. The sizes show what symmetry leaves open: a$_{1g}$ may use d$_{z^2}$, but its overlap is the smallest nonzero entry. The carbon nuclei lie at a polar angle of 36.4°, inside the d$_{z^2}$ nodal cone at 54.7°. At the ring radius, the cone is reached at $z=1.216/\sqrt2=0.86$ Å, between ring and iron. In the minimal basis, integrating the product of the two orbitals separately over the two regions gives about $+0.077$ inside the cone and $-0.057$ outside it. Cancellation across the cone thus makes the total small.

### Levels with and without iron functions

One Hartree–Fock matrix was built from superposed spherical atomic densities, projected onto the basis and scaled to 96 electrons, and was not iterated. It was diagonalized with all iron s, p and d functions deleted, then with them present. The matrix elements were held fixed. Each entry is the eigenstate most like the stated ring orbital; shifts were rounded after subtraction.

| Orbital | Deleted (eV) | Present (eV) | Shift (eV) |
|---|---|---|---|
| a$_{1g}$ | $-10.56$ | $-8.81$ | $+1.75$ |
| a$_{2u}$ | $-7.84$ | $-6.51$ | $+1.33$ |
| e$_{1g}$ | $-0.91$ | $-1.34$ | $-0.43$ |
| e$_{1u}$ | $-2.21$ | $-1.93$ | $+0.27$ |
| e$_{2g}$ | $8.26$ | $7.95$ | $-0.31$ |
| e$_{2u}$ | $8.85$ | $8.85$ | $0$ |

The e$_{2u}$ level alone stays put. This calculation includes the sigma orbitals, so it illustrates the absence of an indirect route too. The other numbers are not converged. With the larger 6-31G basis on carbon and hydrogen, the e$_{2u}$ level moves to 4.00 eV and the e$_{2g}$ shift becomes $-0.76$ eV, but the e$_{2u}$ shift remains zero.

The signs of the other shifts need care. For one ring level $\varepsilon_r$ and one iron level $\varepsilon_d$, with coupling $h$ and overlap $s$, the secular equation is

$$(E-\varepsilon_r)(E-\varepsilon_d)=|h-Es|^2\ge0 .$$

If coupling lowers the ring level, $E<\varepsilon_r$, then $E<\varepsilon_d$ also. In this two-level picture, the fall of e$_{2g}$ to 7.95 eV would place the 3d level of this crude matrix above 7.95 eV. The diagonal 3d elements of the matrix lie near 28 eV, which agrees with this inference, although the picture ignores the other e$_{2g}$ levels of the rings. Such a high 3d level is a defect of the crude matrix. In real ferrocene the mainly 3d orbitals a$_{1g}$ and e$_{2g}$ are occupied. The shifts therefore show which couplings exist, and should not be read as bond energies. The rise of a$_{1g}$, a$_{2u}$ and e$_{1u}$ comes from the filled iron s and p core, whose functions were also deleted. Restoring the core functions alone raises these levels by 2.11, 1.34 and 0.74 eV, because the ring orbitals must become orthogonal to the core. Adding the valence functions then lowers a$_{1g}$ and e$_{1u}$ by 0.36 and 0.47 eV and hardly changes a$_{2u}$. With 6-31G on carbon and hydrogen, these two drops shrink to 0.01 and 0.02 eV, so the minimal-basis values should not be read as iron bonding.

### Sizes of the neglected effects

Two iron f shells with round Gaussian exponents, 0.4 and 1.6 bohr$^{-2}$, overlap with e$_{2u}$ by 0.37 and 0.03. Adding both lowers its level by 0.14 eV in the minimal basis, but by only 0.01 eV when carbon and hydrogen have the 6-31G basis. Most of the first value therefore reflects a better description of the rings by the added functions, not iron bonding.

Sigma admixture is small by overlap: the projection of a normalized e$_{2u}$ pi orbital onto the space of the other carbon and hydrogen functions has norm 0.007.

For twists of 0°, 12°, 24° and 36°, the singular values of the overlap matrix between the four $|k|=2$ ring orbitals and iron s, p, d are 0.033, 0.033, 0 and 0. They do not change with angle, as section 5 predicts. The value is below 0.039 because these ring orbitals were not renormalized for carbon–carbon overlap.

A 5° tilt of one ring gives e$_{2u}$ overlaps of 0.0001 with 4s, 0.018 with 4p and 0.006 with 3d. The 4p value is $0.018/0.449\approx4\%$ of the permitted e$_{1u}$–4p overlap.

### The real precursor

Ferrocene vapour is used as an iron source in chemical vapour deposition. At 373 K, a rough temperature for a heated source, $k_BT=0.032$ eV. The barrier to ring rotation in the free molecule is roughly 0.04 eV, and its eclipsed form is slightly the more stable. The molecules in the vapour are thus not rigidly staggered. Twisting leaves the two zero overlaps at zero, whereas a tilt of the chosen 5° raises the largest to about 0.02 in the minimal basis. The model distances are close to those of the real molecule, but the orbital energies are not predictions: self-consistency, electron correlation and a larger basis are missing. The symmetry result says nothing by itself about vapour pressure or decomposition temperature.
